# Largest energy transfer from a 100 eV argon ion to carbon: a numerical check

```python
# Result under test: an elastic head-on hit of a projectile (mass m, energy E)
# on a free target at rest (mass M) transfers T_max = 4 m M E / (m + M)^2.
# An off-centre hit with target recoil angle phi transfers T_max cos(phi)^2.
# v: projectile speed, w: target speed afterwards, u: target velocity before,
# Q: energy lost to internal excitation, E_cm: energy of relative motion.
# Internal units: eV, nm, fs; masses are then in eV fs^2/nm^2.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

AMU = const.atomic_mass * 1e12 / const.e
WEIGHT = {"H": 1.008, "He": 4.0026, "C": 12.011,
          "O": 15.999, "Si": 28.085, "Ar": 39.948}
E = 100.0
m = WEIGHT["Ar"] * AMU
M = WEIGHT["C"] * AMU
v = np.sqrt(2 * E / m)
KMS = 1000.0  # 1 nm/fs = 1000 km/s


def fraction(a, b):
    return 4 * a * b / (a + b)**2


T_max = fraction(m, M) * E
E_cm = M * E / (m + M)

# Symbolic solution of the two conservation laws
ms, Ms, vs, ws = sp.symbols("m M v w", positive=True)
v_after = vs - Ms * ws / ms
balance = ms * vs**2 - ms * v_after**2 - Ms * ws**2
roots = sp.solve(sp.factor(balance / ws), ws)
assert len(roots) == 1
sym_fraction = Ms * roots[0]**2 / (ms * vs**2)
assert sp.simplify(sym_fraction - fraction(ms, Ms)) == 0
assert sp.simplify(sym_fraction - 1 + ((ms - Ms) / (ms + Ms))**2) == 0


# Numerical root of the energy balance, momentum being conserved
def transfer_from_balance(a, b, Q=0.0):
    speed = np.sqrt(2 * E / a)

    def excess(w):
        return a * (speed - b * w / a)**2 / 2 + b * w**2 / 2 + Q - E
    w = brentq(excess, a * speed / (a + b), 3 * speed, xtol=1e-15)
    return b * w**2 / 2


def inelastic_transfer(Q):
    return T_max * ((1 + np.sqrt(1 - Q / E_cm)) / 2)**2


for name in WEIGHT:
    other = WEIGHT[name] * AMU
    direct = transfer_from_balance(m, other)
    assert abs(direct - fraction(m, other) * E) < 1e-7
    assert abs(direct - transfer_from_balance(other, m)) < 1e-7
Q_grid = np.linspace(0, 20, 9)
T_grid = np.array([transfer_from_balance(m, M, Q) for Q in Q_grid])
assert np.allclose(T_grid, inelastic_transfer(Q_grid), atol=1e-7)
assert np.all(np.diff(T_grid) < 0)

# Universal screened repulsion between argon and carbon
COULOMB = 18 * 6 * const.e / (4 * np.pi * const.epsilon_0) * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
SCREEN = 0.8854 * BOHR / (18**0.23 + 6**0.23)
COEF = np.array([0.1818, 0.5099, 0.2802, 0.02817])
DECAY = np.array([3.2, 0.9423, 0.4029, 0.2016]) / SCREEN


def screened_potential(r):
    return COULOMB / r * np.sum(COEF * np.exp(-DECAY * r))


def screened_force(r):
    return COULOMB * np.sum(COEF * np.exp(-DECAY * r)
                            * (1 / r**2 + DECAY / r))


def exponential_force(r):  # potential 1000 eV * exp(-r / 0.03 nm)
    return 1000 / 0.03 * np.exp(-r / 0.03)


def trajectory(force, b=0.0, u=0.0):
    def rhs(t, y):
        d = y[2:4] - y[0:2]
        r = np.hypot(d[0], d[1])
        push = force(r) * d / r
        return np.concatenate((y[4:8], -push / m, push / M))
    start = [-1.5, b, 0, 0, v, 0, u, 0]
    times = np.linspace(0, 150, 15001)
    sol = solve_ivp(rhs, (0, 150), start, method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.t, sol.y


def energy_gain(y):
    return M * (np.sum(y[6:8, -1]**2) - np.sum(y[6:8, 0]**2)) / 2


t, head_on = trajectory(screened_force)
T_screened = energy_gain(head_on)
T_exponential = energy_gain(trajectory(exponential_force)[1])
assert abs(T_screened - T_max) < 1e-4
assert abs(T_exponential - T_max) < 1e-4
ion_after = head_on[4, -1]
carbon_after = head_on[6, -1]
assert abs(ion_after - (m - M) / (m + M) * v) < 1e-7
assert abs(carbon_after - 2 * m / (m + M) * v) < 1e-7

# Closest approach: trajectory against the energy condition
r_min = np.min(np.hypot(head_on[2] - head_on[0], head_on[3] - head_on[1]))
r_turn = brentq(lambda r: screened_potential(r) - E_cm, 0.01, 0.5)
assert abs(r_min - r_turn) < 1e-5

# Time in which carbon goes from 10 % to 90 % of its final momentum
share = head_on[6] / carbon_after
duration = t[np.argmax(share > 0.9)] - t[np.argmax(share > 0.1)]

# Off-centre hits
off_centre = []
for b in (0.0, 0.03, 0.06, 0.10):
    y = trajectory(screened_force, b=b)[1]
    phi = np.arctan2(abs(y[7, -1]), y[6, -1])
    gain = energy_gain(y)
    assert abs(gain - T_max * np.cos(phi)**2) < 1e-4
    off_centre.append((b, np.degrees(phi), gain))
assert all(p[2] > q[2] for p, q in zip(off_centre, off_centre[1:]))


# Target already moving along the line of impact
def moving_gain(u):
    return 2 * m * M * (v - u) * (m * v + M * u) / (m + M)**2


temperature = 300.0
kT = const.k * temperature / const.e
wavenumber_SiC, wavenumber_CH = 700.0, 3000.0  # rough, 1/cm
quantum = const.h * const.c * wavenumber_SiC * 100 / const.e
u_rms = np.sqrt(quantum / (2 * M) / np.tanh(quantum / (2 * kT)))
gain_towards = energy_gain(trajectory(screened_force, u=-u_rms)[1])
gain_away = energy_gain(trajectory(screened_force, u=u_rms)[1])
assert abs(gain_towards - moving_gain(-u_rms)) < 1e-4
assert abs(gain_away - moving_gain(u_rms)) < 1e-4
assert gain_towards > T_max > gain_away

period_SiC = 1e15 / (const.c * wavenumber_SiC * 100)
period_CH = 1e15 / (const.c * wavenumber_CH * 100)
bond = 4.0         # rough Si-C bond energy, eV
excitation = 12.0  # rough electronic excitation energy, eV
methyl = (WEIGHT["C"] + 3 * WEIGHT["H"]) * AMU
rest_energy = WEIGHT["Ar"] * const.atomic_mass * const.c**2 / const.e

print(f"argon mass: {WEIGHT['Ar']:.3f} u")
print(f"carbon mass: {WEIGHT['C']:.3f} u")
print(f"ion energy: {E:.1f} eV")
print(f"mass ratio m/M: {m / M:.3f}")
print(f"relative mass difference (m-M)/(m+M): {(m - M) / (m + M):.4f}")
print(f"its square, fraction kept by ion: {((m - M) / (m + M))**2:.4f}")
print(f"fraction transferred: {fraction(m, M):.4f}")
print(f"maximum transfer: {T_max:.2f} eV = {T_max * const.e:.3e} J")
print(f"energy kept by ion: {E - T_max:.2f} eV")
print(f"ion speed before: {v * KMS:.2f} km/s")
print(f"ion speed after: {ion_after * KMS:.2f} km/s")
print(f"carbon speed after: {carbon_after * KMS:.2f} km/s")
print(f"trajectory transfer, screened potential: {T_screened:.4f} eV")
print(f"trajectory transfer, exponential: {T_exponential:.4f} eV")
print(f"energy of relative motion E_cm: {E_cm:.2f} eV")
print(f"closest approach, screened potential: {r_min:.4f} nm")
for b, angle, gain in off_centre:
    print(f"impact parameter {b:.2f} nm: recoil angle {angle:.2f} deg,"
          f" transfer {gain:.2f} eV")
for name in ("H", "O", "Si"):
    value = fraction(m, WEIGHT[name] * AMU) * E
    print(f"maximum transfer, Ar on {name}: {value:.2f} eV")
print(f"maximum transfer, He on C: "
      f"{fraction(WEIGHT['He'], WEIGHT['C']) * E:.2f} eV")
print(f"rough Si-C bond energy: {bond:.1f} eV")
print(f"maximum transfer / bond energy: {T_max / bond:.1f}")
print(f"ion energy where T_max = bond energy: "
      f"{bond / fraction(m, M):.2f} eV")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"rough Si-C wavenumber: {wavenumber_SiC:.0f} 1/cm")
print(f"Si-C vibrational quantum: {quantum:.4f} eV")
print(f"rms carbon speed along line: {u_rms * KMS:.3f} km/s")
print(f"gain, carbon moving towards ion: {gain_towards:.2f} eV")
print(f"gain, carbon moving away from ion: {gain_away:.2f} eV")
print(f"rough electronic excitation: {excitation:.1f} eV")
print(f"head-on transfer with this excitation: "
      f"{inelastic_transfer(excitation):.2f} eV")
print(f"rigid CH3 mass: {methyl / AMU:.3f} u")
print(f"maximum transfer to rigid CH3: {fraction(m, methyl) * E:.2f} eV")
print(f"collision duration (10 to 90 % momentum): {duration:.2f} fs")
print(f"Si-C vibration period: {period_SiC:.1f} fs")
print(f"rough C-H wavenumber: {wavenumber_CH:.0f} 1/cm")
print(f"C-H vibration period: {period_CH:.1f} fs")
print(f"ion energy / rest energy: {E / rest_energy:.2e}")
print("tests ok")
```

Output:

```
argon mass: 39.948 u
carbon mass: 12.011 u
ion energy: 100.0 eV
mass ratio m/M: 3.326
relative mass difference (m-M)/(m+M): 0.5377
its square, fraction kept by ion: 0.2891
fraction transferred: 0.7109
maximum transfer: 71.09 eV = 1.139e-17 J
energy kept by ion: 28.91 eV
ion speed before: 21.98 km/s
ion speed after: 11.82 km/s
carbon speed after: 33.80 km/s
trajectory transfer, screened potential: 71.0907 eV
trajectory transfer, exponential: 71.0907 eV
energy of relative motion E_cm: 23.12 eV
closest approach, screened potential: 0.1101 nm
impact parameter 0.00 nm: recoil angle 0.00 deg, transfer 71.09 eV
impact parameter 0.03 nm: recoil angle 20.29 deg, transfer 62.54 eV
impact parameter 0.06 nm: recoil angle 39.20 deg, transfer 42.70 eV
impact parameter 0.10 nm: recoil angle 60.17 deg, transfer 17.59 eV
maximum transfer, Ar on H: 9.60 eV
maximum transfer, Ar on O: 81.68 eV
maximum transfer, Ar on Si: 96.96 eV
maximum transfer, He on C: 74.99 eV
rough Si-C bond energy: 4.0 eV
maximum transfer / bond energy: 17.8
ion energy where T_max = bond energy: 5.63 eV
temperature: 300 K; kT: 0.0259 eV
rough Si-C wavenumber: 700 1/cm
Si-C vibrational quantum: 0.0868 eV
rms carbon speed along line: 0.611 km/s
gain, carbon moving towards ion: 72.46 eV
gain, carbon moving away from ion: 69.69 eV
rough electronic excitation: 12.0 eV
head-on transfer with this excitation: 50.97 eV
rigid CH3 mass: 15.035 u
maximum transfer to rigid CH3: 79.47 eV
collision duration (10 to 90 % momentum): 6.10 fs
Si-C vibration period: 47.7 fs
rough C-H wavenumber: 3000 1/cm
C-H vibration period: 11.1 fs
ion energy / rest energy: 2.69e-09
tests ok
```
